# Frank's hollow-core radius of a screw dislocation

## Problem

Where a screw dislocation meets a crystal surface, the surface has a step. If the crystal grows by adding material at steps, this step can wind up into a spiral hillock. The crystal around the dislocation line is strongly sheared. It can lower its elastic energy by leaving the most strained region empty, at the price of creating a new surface.

Consider a straight screw dislocation of Burgers length $b$ on the axis of a long crystal cylinder of outer radius $R$. An empty round tube of radius $r$ runs along the line. The crystal is isotropic and linearly elastic with shear modulus $\mu$. The tube wall has surface energy $\gamma$ per area, independent of its orientation and curvature. The crystal is in equilibrium with its vapour, so moving material from one to the other costs no free energy apart from surface and elastic terms. Take $r\ll R$ and leave end effects aside until part (e).

The data are $\mu=100$ GPa, $b=1$ nm and $\gamma=1$ J/m$^2$.

(a) Find the shear strain around the tube, and show that the tube wall carries no force.

(b) Find the total energy per length as a function of $r$.

(c) Find the equilibrium radius, and show that it is 1.3 nm for the data.

(d) Does this result prove that the dislocation has an open core?

(e) Estimate how the radius is changed by large strain, by growth from a supersaturated vapour, by thermal motion and by free ends of the cylinder. For growth, take a temperature of 1900 K, a volume of 0.020 nm$^3$ per unit of crystal exchanged with the vapour, and a supersaturation of 10 percent.

## Solution

### (a) The strain field

Use cylindrical coordinates $(s,\theta,z)$ with $z$ along the dislocation, keeping $r$ for the tube radius. On one circuit around a screw dislocation, the displacement along $z$ grows by $b$. The simplest displacement with this property is

$$u_z=\frac{b\,\theta}{2\pi}.$$

It satisfies the equilibrium condition $\mu\nabla^2u_z=0$, because it does not depend on $s$ or $z$ and its second derivative in $\theta$ vanishes. The shear strain and shear stress are

$$\varepsilon=\frac1s\frac{\partial u_z}{\partial\theta}=\frac{b}{2\pi s},\qquad \sigma_{\theta z}=\mu\varepsilon=\frac{\mu b}{2\pi s}.$$

The normal to the tube wall points along $s$. A force on the wall would need a stress component with an index $s$. The one that could arise from $u_z$ is $\sigma_{sz}=\mu\,\partial u_z/\partial s$, and it is zero. The stress of the dislocation therefore puts no force on the wall, as an empty tube requires. The same holds for every radius, so widening the tube removes strained material without changing the strain in what remains. The radial pull of the curved surface on the crystal, of order $\gamma/r$, is neglected.

No other displacement along $z$ with the same jump has lower energy. Add a single-valued displacement $v(s,\theta)$ to $u_z$. The energy density gains the positive term $\tfrac12\mu|\nabla v|^2$ and the cross term

$$\mu\,\frac{b}{2\pi s}\,\frac1s\frac{\partial v}{\partial\theta}.$$

The cross term integrates to zero around each circle, because $v$ returns to its starting value. The addition can thus only raise the energy or, if $v$ is constant, leave it unchanged.

### (b) The energy per length

The elastic energy density is

$$w(s)=\tfrac12\mu\varepsilon^2=\frac{\mu b^2}{8\pi^2s^2}.$$

A ring of radius $s$ and width $ds$ has area $2\pi s\,ds$, so the elastic energy per length is

$$E_{\rm el}=\int_r^R\frac{\mu b^2}{8\pi^2s^2}\,2\pi s\,ds=\frac{\mu b^2}{4\pi}\int_r^R\frac{ds}{s}=A\ln\frac Rr,\qquad A=\frac{\mu b^2}{4\pi}.$$

The wall has area $2\pi r$ per length and costs $2\pi\gamma r$. The total is

$$E(r)=A\ln\frac Rr+2\pi\gamma r.$$

The surface energy of the outer wall does not depend on $r$ and has been left out. For the data,

$$A=\frac{(10^{11}\ \text{J/m}^3)(10^{-9}\ \text{m})^2}{4\pi}=\frac{10^{-7}}{4\pi}\ \text{J/m}=49.7\ \text{eV/nm}.$$

### (c) The equilibrium radius

Since $\ln(R/r)=\ln R-\ln r$, the derivative of the energy is

$$E'(r)=-\frac Ar+2\pi\gamma.$$

The first term is the elastic energy released by widening the tube, and the second is the cost of the added surface. They balance at

$$r_0=\frac{A}{2\pi\gamma}=\frac{\mu b^2}{8\pi^2\gamma}.$$

The second derivative, $E''(r)=A/r^2$, is positive, so this is a minimum. Below $r_0$ the energy falls with increasing $r$, and above $r_0$ it rises. The outer radius has dropped out, since it adds only a constant to the energy.

For the numbers, note that $1\ \text{GPa nm}=(10^9\ \text{J/m}^3)(10^{-9}\ \text{m})=1\ \text{J/m}^2$. Hence

$$r_0=\frac{(100\ \text{GPa})(1\ \text{nm})^2}{8\pi^2\,(1\ \text{J/m}^2)}=\frac{100}{78.957}\ \text{nm}=1.27\ \text{nm},$$

which is 1.3 nm (13 Å) to two figures, as was to be shown.

A numerical test that allows any displacement along $z$ on a polar mesh around a round tube gives the same answer. On a mesh with an outer radius of 10 nm, the jump $b$ was imposed, the displacement was solved for, and the sum of elastic and wall energy was minimized over the tube radius. The minimum lay at 1.2664 nm, against 1.2665 nm from the formula. The relaxed field has no radial slope, so the mesh energy is a midpoint sum for $\int ds/s$, and the small gap comes from using 200 radial cells. The same sum gives 1.257 nm with 25 cells and 1.2665 nm with 1600.

**Depth of the minimum.** Write $r=xr_0$ and use $2\pi\gamma r_0=A$. Then

$$E(xr_0)-E(r_0)=-A\ln x+2\pi\gamma r_0(x-1)=A\,(x-1-\ln x).$$

At half the equilibrium radius this is $A(\ln2-\tfrac12)=9.6$ eV/nm, and at twice the radius it is $A(1-\ln2)=15.2$ eV/nm.

**Dependence on the Burgers length.** The radius grows as $b^2$. With $\mu$ and $\gamma$ held fixed, doubling $b$ to 2 nm gives 5.07 nm. Reducing $b$ to a third gives a ninth of the radius, about 0.14 nm. The diameter, 0.28 nm, is then of the order of the spacing of atoms in a solid, and a tube with a surface energy has no meaning. The formula is useful for large Burgers lengths.

### (d) Open or closed core?

Part (c) compares open tubes with one another. A dislocation can also have a closed core, filled with distorted crystal, for which linear elasticity fails near the axis. Its energy can be written as

$$E_{\rm closed}=A\ln\frac{R}{r_c},$$

where the effective cutoff $r_c$ is defined so that this expression includes the whole energy of the core. Its value depends on the atomic bonding and does not follow from $\mu$, $b$ and $\gamma$.

At the best open radius the wall costs $2\pi\gamma r_0=A$, so $E(r_0)=A\ln(R/r_0)+A$. Subtracting,

$$E_{\rm closed}-E(r_0)=A\left(\ln\frac{R}{r_c}-\ln\frac{R}{r_0}-1\right)=A\left(\ln\frac{r_0}{r_c}-1\right).$$

The open tube has the lower energy if $\ln(r_0/r_c)>1$, that is, if

$$r_c<\frac{r_0}{e}=0.47\ \text{nm}.$$

Two trial values show how much depends on the core. For $r_c=0.25$ nm the closed core lies 30.9 eV/nm above the open tube. For $r_c=0.50$ nm it lies 3.5 eV/nm below. The answer to the question is therefore no: 1.3 nm is the radius an open tube would take, and whether the core opens needs a separate calculation of the core energy.

### (e) What the simple model leaves out

**Large strain.** At the wall the strain is

$$\varepsilon(r_0)=\frac{b}{2\pi r_0}=0.126,$$

and the stress is $\mu\varepsilon=12.6$ GPa. A linear law is doubtful at a shear of 13 percent. Replace $\tfrac12\mu\varepsilon^2$ by a general energy density $W(\varepsilon)$ that depends on the size of the shear alone. The displacement $b\theta/2\pi$ still gives equilibrium along $z$, because the stress $\sigma_{\theta z}=dW/d\varepsilon$ does not vary with $\theta$. Normal stresses that may accompany a large shear are neglected. The energy and its derivative become

$$E(r)=\int_r^R2\pi s\,W\,ds+2\pi\gamma r,\qquad E'(r)=-2\pi r\,W+2\pi\gamma,$$

where $W$ in $E'$ is taken at the wall. Equilibrium requires $W=\gamma/r$. In the linear case both sides equal 0.79 GPa at $r_0$.

As a model of a crystal that softens under shear, take

$$W=\frac{\mu}{4\pi^2}\left(1-\cos2\pi\varepsilon\right),$$

which reduces to $\tfrac12\mu\varepsilon^2$ at small strain. Its period of one in strain is a choice. At the wall $2\pi\varepsilon=b/r$, so the condition is

$$\frac{\mu r}{4\pi^2}\left(1-\cos\frac br\right)=\gamma.$$

The solution near $r_0$ is 1.19 nm, which is 5.7 percent below $r_0$. The size of the shift follows from $1-\cos x\approx\tfrac12x^2(1-x^2/12)$ with $x=b/r$. Inserting this gives $r\approx r_0(1-x^2/12)$, and $x\approx b/r_0=0.79$ makes the reduction about 5 percent. The softer crystal stores less energy near the wall, so there is less to gain from a wide tube. The size of the shift depends strongly on the chosen period. A law of the same form with period 2 gives a reduction of 1.3 percent, period 0.75 gives 11 percent, and for period 0.5 the condition has no solution. The 5.7 percent is therefore an illustration, not a property of a particular crystal.

**Growth from a supersaturated vapour.** Let the vapour pressure exceed its equilibrium value by the fraction $\sigma$, here 0.10. In an ideal vapour whose particles are single units of the crystal, each unit then has a chemical potential higher by $kT\ln(1+\sigma)$ than in the crystal. With volume $\Omega$ per unit, missing crystal costs the free energy per volume

$$g=\frac{kT\ln(1+\sigma)}{\Omega}=\frac{(0.1637\ \text{eV})(0.0953)}{0.020\ \text{nm}^3}=0.125\ \text{GPa}.$$

The tube has volume $\pi r^2$ per length, so $\pi r^2g$ is added to $E$, and the equilibrium condition is

$$-\frac Ar+2\pi\gamma+2\pi rg=0.$$

Multiply by $r/2\pi$ and use $A/2\pi=\gamma r_0$:

$$gr^2+\gamma r-\gamma r_0=0,\qquad r=\frac{\gamma}{2g}\left(\sqrt{1+\frac{4gr_0}{\gamma}}-1\right).$$

The other root is negative for $g>0$. Here $4gr_0/\gamma=0.633$, and the radius is 1.11 nm, 12 percent below $r_0$. Growth narrows the tube because the vapour tends to fill it.

In an undersaturated vapour $g$ is negative. The quadratic then has two positive roots as long as $1+4gr_0/\gamma>0$. The smaller root, given by the same formula, is the minimum, and the larger is a maximum. They merge and the minimum disappears at

$$g=-\frac{\gamma}{4r_0}=-0.197\ \text{GPa},$$

which at 1900 K corresponds to a vapour pressure 14 percent below equilibrium. Under stronger undersaturation the energy falls steadily with $r$, and in this model the tube widens without limit. Evaporation can thus widen a tube that is already open. The shape of a pit at the crystal surface is outside this model.

**Thermal motion.** Near the minimum, a slab of height $b$ has the energy $\tfrac12bE''(r_0)(\delta r)^2$ above its lowest value. If the slab moves independently of its neighbours, this energy averages $\tfrac12kT$. With $E''(r_0)=A/r_0^2$,

$$\sqrt{\langle(\delta r)^2\rangle}=\sqrt{\frac{kT\,r_0^2}{bA}}=r_0\sqrt{\frac{0.1637\ \text{eV}}{(1\ \text{nm})(49.67\ \text{eV/nm})}}=0.073\ \text{nm}.$$

This is 5.7 percent of $r_0$. If equal steps in radius are given equal weight, the mean radius shifts far less, by $r_0kT/(bA)=0.004$ nm outward, because the energy rises less steeply on the wide side of the minimum. In a continuous tube, neighbouring slabs of different radius need extra wall area between them, which stiffens the wall. The tilted wall also feels the stress $\sigma_{\theta z}$, and the crystal relaxes by twisting locally, which cancels part of that stiffening, nearly all of it for long waves. For axially symmetric ripples the net effect is still a smaller spread, about 0.048 nm when averaged over a height $b$. The near agreement of the spread with the large-strain correction is a coincidence of the chosen numbers, since that correction does not contain the temperature.

**Free ends.** The stress of part (a) exerts a torque about the axis,

$$M=\int_r^Rs\,\frac{\mu b}{2\pi s}\,2\pi s\,ds=\frac{\mu b}{2}(R^2-r^2).$$

Free ends cannot supply it, so a long cylinder twists. A twist $\alpha$ per length changes the strain to $b/2\pi s-\alpha s$. Squaring this and integrating changes the energy per length by

$$-\alpha M+\tfrac12\mu J\alpha^2,\qquad J=\int_r^R2\pi s^3\,ds=\frac\pi2(R^4-r^4).$$

The lowest energy is at $\alpha=M/\mu J$, where the change is

$$-\frac{M^2}{2\mu J}=-\frac{\mu b^2}{4\pi}\,\frac{(R^2-r^2)^2}{R^4-r^4}=-A\,\frac{R^2-r^2}{R^2+r^2}\approx-A+\frac{2Ar^2}{R^2}.$$

The last form holds for $r\ll R$. It adds $4Ar/R^2$ to $E'$. Setting the new $E'$ to zero, multiplying by $r/A$ and using $2\pi\gamma/A=1/r_0$ gives

$$\frac r{r_0}=1-\frac{4r^2}{R^2}.$$

To leading order the tube shrinks by $4r_0^3/R^2$. For $R=1000$ nm this is $8\times10^{-6}$ nm, which is negligible. It is not the largest effect of a finite $R$. If the vapour is in equilibrium with the curved outer wall rather than with a flat surface, it supplies a drive $g=\gamma/R$, and the growth formula then gives a shrinkage of $r_0^2/R=1.6\times10^{-3}$ nm, which is also small. The estimate holds at distances from the ends that are large compared with $R$. Nearer to an end the stress field itself is different, and the radius there needs a separate calculation.

### The numbers beside a real crystal

The data lie in the regime of silicon carbide in its 4H form. Its repeat length along the hexagonal axis is roughly 1 nm, and the shear modulus that governs a screw dislocation along that axis, $c_{44}$, is roughly 160 GPa. The round value of 100 GPa is low for it: with $b$ and $\gamma$ unchanged, 160 GPa would give $r_0\approx2.0$ nm. The volume of 0.020 nm$^3$ is a rough value for one SiC pair, and 1900 K is a rough temperature for its epitaxy. The surface energy of 1 J/m$^2$ is a round value chosen for the example. With $\mu$ and $b$ held fixed, doubling it would halve $r_0$ to 0.63 nm. Open tubes, called micropipes, are known in silicon carbide at screw dislocations whose Burgers length is several repeat lengths, while dislocations of a single repeat length usually have closed cores. The value of 1.3 nm should therefore not be read as the size of a hole at every elementary screw dislocation. Two other assumptions also limit the comparison. Real growth is not at equilibrium with the vapour, which in the estimate of part (e) lowers the radius by 12 percent. That estimate treats the vapour as made of SiC pairs. A real vapour carries silicon and carbon in several species, and the driving force per pair then depends on all their pressures. The energy of the closed core, which the model omits, can remove the tube altogether.

The numerical output below lists the main values.

## Values computed for the example and the checks

```
Shear modulus: 100 GPa
Burgers length: 1.0 nm
Surface energy: 1.0 J/m^2
8 pi^2: 78.957
Frank radius r0: 1.2665 nm = 12.67 angstrom
Frank radius, two figures: 1.3 nm
Radius from mesh minimization: 1.2664 nm
Mesh outer radius: 10 nm
Line energy A = mu b^2/(4 pi): 49.67 eV/nm
Wall energy at r0: 49.67 eV/nm
Energy above minimum at r0/2: 9.59 eV/nm
Energy above minimum at 2 r0: 15.24 eV/nm
Shear strain at wall: 0.1257
Shear stress at wall: 12.57 GPa
Elastic energy density at wall: 0.7896 GPa
Radius for doubled Burgers length: 5.07 nm
Cutoff r0/e for equal open and closed energy: 0.466 nm
Closed minus open energy, cutoff 0.25 nm: 30.92 eV/nm
Closed minus open energy, cutoff 0.50 nm: -3.51 eV/nm
Radius with sinusoidal shear law: 1.194 nm
Change from sinusoidal law: -5.7 percent
Temperature: 1900 K
Thermal energy kT: 0.1637 eV
Volume per SiC pair: 0.020 nm^3
Supersaturation: 10 percent
Growth drive g: 0.1250 GPa
Radius during growth: 1.112 nm
Change from growth drive: -12.2 percent
Drive at which the minimum is lost: -0.1974 GPa
Supersaturation at that drive: -14.0 percent
Thermal spread of radius, slab of height b: 0.073 nm
Thermal spread relative to r0: 5.7 percent
Outer radius for twist estimate: 1000 nm
Shrinkage by free-end twist: 8.1e-06 nm
```
